Fermi energy and degeneracy of a two-dimensional electron gas in GaN

**Question.** Electrons at a GaN heterojunction have a sheet density of 10¹³ cm⁻² and an effective mass of 0.2 free-electron masses. How large is their Fermi energy if they all occupy one subband, how does it scale with density and mass, and is the gas still degenerate at room temperature?

**Answer.**

The electrons are confined along z, the growth direction, and move freely in the plane of the junction. Confinement splits the motion along z into discrete levels E₁, E₂, and so on. Each level carries a subband of in-plane states. I assume first that only the lowest subband is occupied, that its mass m is isotropic and independent of energy, and that each in-plane wavevector k holds two electrons, one per spin. Measured from the subband bottom E₁, the energy is

E(k) = ħ²k²/(2m).

**Counting the states**

Take a square of side L with periodic boundary conditions. The allowed components of k are spaced by 2π/L, so each allowed point occupies an area (2π/L)² of the k plane. At zero temperature the electrons fill a disc of radius k_F. With two electrons per point, their number is

N = 2 · πk_F² / (2π/L)² = L²k_F²/(2π).

Dividing by L² gives the sheet density n = k_F²/(2π), hence

k_F = √(2πn).

The Fermi energy is the energy at the edge of the disc:

E_F = ħ²k_F²/(2m) = ħ² · 2πn/(2m) = πħ²n/m.

It is proportional to the density and inversely proportional to the mass. The reason is that the number of states per unit area below energy E is mE/(πħ²), which is linear in E. Its derivative, the density of states

g = m/(πħ²),

is therefore constant, and E_F = n/g.

For m = 0.2 free-electron masses, g = 8.355 × 10¹³ eV⁻¹ cm⁻², so

E_F = 10¹³ / (8.355 × 10¹³) eV = 0.120 eV = 1.92 × 10⁻²⁰ J.

The Fermi wavevector is √(2π × 0.1 nm⁻²) = 0.793 nm⁻¹. Filling the individual states of a square of side 1000 nm, lowest first, puts the last electron at 0.1197 eV, in agreement with the formula. At fixed density, a mass larger by 10% would lower the result to 0.109 eV.

**Room temperature**

At 300 K, k_BT = 0.02585 eV, and

E_F/(k_BT) = 0.1197/0.02585 = 4.63.

What this ratio means for the occupation follows from the Fermi function f(E) = 1/(1 + exp[(E − μ)/k_BT]), where μ is the chemical potential, also measured from the subband bottom. The density is

n = g ∫₀^∞ f(E) dE.

Multiplying the numerator and denominator of f by exp[−(E − μ)/k_BT] turns the integrand into a derivative:

f(E) = −k_BT d/dE ln(1 + exp[−(E − μ)/k_BT]).

The logarithm vanishes at the upper limit, so the lower limit gives

n = g k_BT ln(1 + exp[μ/k_BT]).

Dividing by g k_BT, using n/g = E_F and exponentiating gives exp(E_F/k_BT) = 1 + exp(μ/k_BT), or

μ = k_BT ln(exp[E_F/k_BT] − 1).

In this formula E_F is the zero-temperature value set by the density. Taking exp(E_F/k_BT) out of the logarithm shows how far μ lies below it:

μ = E_F + k_BT ln(1 − exp[−E_F/k_BT]).

When E_F is several k_BT, the shift is close to −k_BT exp(−E_F/k_BT). Here it is −0.25 meV, and μ = 0.119 eV. The shift is exponentially small because the density of states is constant: the electrons removed below μ balance those added above it, except for the part of the Fermi function cut off at the subband bottom.

The occupation of the bottom state follows from the same relation:

f(0) = exp(μ/k_BT) / (1 + exp[μ/k_BT]) = 1 − exp(−E_F/k_BT) = 0.990.

The lowest states are almost full, so Pauli exclusion governs the gas and Boltzmann statistics fail. In this sense the gas is degenerate at room temperature. Its Fermi edge is nevertheless not sharp on the scale of E_F. The occupation falls from 0.88 to 0.12 between μ − 2k_BT and μ + 2k_BT, an interval of 0.10 eV.

**Where degeneracy is lost**

A single dimensionless number controls the statistics of this model:

E_F/(k_BT) = πħ²n/(m k_BT).

Lower density, larger mass and higher temperature all reduce it. A convenient marker of the crossover is μ = 0, where the bottom state is half full. Setting μ = 0 in the density formula gives

n = g k_BT ln 2,

which is 1.5 × 10¹² cm⁻² at 300 K. The example lies nearly seven times above this density. The crossover is smooth.

At n = 10¹¹ cm⁻² the Fermi energy is 1.2 meV, far below k_BT. Expanding exp(E_F/k_BT) − 1 ≈ E_F/k_BT then gives the Boltzmann limit

μ ≈ k_BT ln(E_F/k_BT).

The full formula gives μ = −0.079 eV, and the bottom state is less than 5% occupied. The same material at the same temperature is then nondegenerate.

At 500 K, a temperature of interest for a hot channel, the original density gives E_F/(k_BT) = 2.78 and μ = 0.117 eV. With one subband, the bottom state is still about 94% full; electrons in higher subbands would lower this figure somewhat. Continued to higher temperature at fixed density, the one-subband formula reaches μ = 0 near 2000 K. That figure only shows the scale of the formula, since higher subbands would hold a sizeable share of the electrons well below that temperature.

**Two consequences of degeneracy**

The first concerns energy. A classical gas in two dimensions has a mean in-plane energy k_BT per electron. Here the mean is

⟨E⟩ = (g/n) ∫₀^∞ E f(E) dE.

Write the integral as that of a filled band up to μ, minus the holes below μ, plus the electrons above it. With E = μ − k_BT t for the holes and E = μ + k_BT t for the electrons, both occupations become 1/(eᵗ + 1). If the hole integral is extended from t = μ/k_BT to infinity, which costs an error that is exponentially small in μ/k_BT, the terms proportional to μ cancel:

∫₀^∞ E f dE ≈ μ²/2 + 2(k_BT)² ∫₀^∞ t/(eᵗ + 1) dt.

Expanding 1/(eᵗ + 1) in powers of e⁻ᵗ and integrating term by term gives 1 − 1/4 + 1/9 − … = π²/12 for the last integral. Since g/n = 1/E_F, and μ differs from E_F by an exponentially small amount,

⟨E⟩ ≈ E_F/2 + π²(k_BT)²/(6E_F).

The two terms are 0.0598 eV and 0.0092 eV, together 0.069 eV. Direct summation over the box states gives 0.0687 eV, lower by 0.4%. Most of the in-plane energy is present at zero temperature, and heating to 300 K adds about a third of the classical k_BT.

The second consequence concerns diffusion. Let D be the diffusion coefficient, M the mobility, F the in-plane field and φ the electrostatic potential, so that F = −dφ/dx. In equilibrium μ − eφ is uniform, which gives

(dμ/dn)(dn/dx) = e dφ/dx = −eF.

The particle flux also vanishes. Electrons drift against the field, so

−D dn/dx − MnF = 0.

Eliminating F gives D/M = (n/e) dμ/dn. Differentiating the density formula gives dn/dμ = g f(0), and therefore

D/M = n/(e g f(0)) = E_F/(e f(0)) = 0.121 V.

The Boltzmann value k_BT/e is 0.026 V. Within the one-subband model, a calculation that used it would underestimate diffusion by a factor of 4.7 at given mobility.

**Does one subband hold all the electrons?**

The density alone does not guarantee this. The electrons are held against the junction by a field that, by Gauss's law, is en/ε at the interface when nothing else contributes. With a rough relative permittivity of 9.5 this is 1.9 MV/cm. For an infinitely high barrier and a uniform field F, the Schrödinger equation along z contains the single length

ℓ = (ħ²/(2meF))^(1/3),

obtained by equating ħ²/(2mℓ²) with eFℓ. The level spacings are therefore proportional to

eFℓ = (ħ²e²F²/(2m))^(1/3).

If F grows in proportion to n, the spacings grow as n^(2/3), while E_F grows as n. Within this estimate, electrons enter the second subband at zero temperature only above about 2 × 10¹⁴ cm⁻², where the field would be about 41 MV/cm, far beyond what GaN can withstand. Screening brings this onset down to densities near that of the example.

The actual field weakens with depth because the electrons screen it. The potential energy V(z) then satisfies

dV/dz = (e²/ε)[N_d + n − ∫₀ᶻ ρ(z′) dz′],

where ρ is the electron density per volume and N_d is the sheet density of fixed negative charge in the buffer below. I treat the field of that charge as uniform across the channel. Solving this equation together with the Schrödinger equation at 300 K, with an infinite barrier at z = 0 and n, m and ε held fixed, gives:

- N_d = 0.5 × 10¹² cm⁻²: E₂ − E₁ = 0.126 eV, first-subband share 90%, μ − E₁ = 0.107 eV.
- N_d = 1 × 10¹² cm⁻²: E₂ − E₁ = 0.138 eV, first-subband share 93%, μ − E₁ = 0.111 eV.
- N_d = 2 × 10¹² cm⁻²: E₂ − E₁ = 0.165 eV, first-subband share 97%, μ − E₁ = 0.116 eV.

The second-subband share can be followed by hand in the first case. There μ lies 0.0187 eV below E₂, or 0.72 k_BT. The density formula, applied to that subband, gives a share

(k_BT/E_F) ln(1 + e^(−0.72)) = 0.40/4.63 = 0.09.

In all three wells the spacing exceeds 0.120 eV. If the levels stayed where they are, the second subband would be empty at zero temperature. They do not stay exactly there. Cooling returns electrons to the first subband, closer to the junction, where they screen the field felt by the second level and lower it. Solving the same equations at 4 K shows that this shift matters. In the first well the spacing falls by 16 meV to 0.109 eV, and the second subband keeps about 4% of the electrons. In the second well it falls to 0.121 eV, so the second subband empties with a margin of only 1.5 meV. Only the third well, at 0.160 eV, is clearly a one-subband system at low temperature.

The chemical potential above E₁ is 3% to 10% lower than the one-subband value of 0.119 eV. It remains between 4.1 and 4.5 k_BT, so the lowest subband is still degenerate. The second subband is not: μ lies below its bottom in each well. These figures depend on the inputs by more than the digits shown. The confining field lies along the c axis, where the permittivity is nearer 10.4, and that value lowers the spacings by several meV and μ − E₁ by a smaller amount. A smaller buffer charge of 10¹¹ cm⁻² gives a spacing of 0.119 eV, just below E_F, and μ − E₁ = 0.103 eV, 13% below the one-subband value.

**Other corrections**

The mass rises with energy. In a model of one conduction and one valence band, separated by the gap E_g and coupled by a term Pk, the conduction energy satisfies E(E + E_g) = P²k². At small k this must reduce to ħ²k²/(2m), which fixes P² = E_għ²/(2m). Hence

E(1 + E/E_g) = ħ²k²/(2m).

The density still fixes k_F, so at the Fermi edge the right-hand side is the parabolic E_F. The positive root is

E = (E_g/2)[√(1 + 4E_F/E_g) − 1].

With a rough gap of 3.4 eV this is 0.116 eV, about 3% below the parabolic result. The estimate leaves out the further rise of the mass caused by the confinement energy. The kinetic energy along z is 0.09 to 0.10 eV in the wells above, comparable to E_F. It adds to the right-hand side at both the subband bottom and the Fermi edge, so this omitted effect is not small beside the 3%: together the two lower the result by roughly 8% if 0.2 is the mass at the band edge.

Collisions blur the levels. A mobility of 1500 cm²/Vs corresponds to a scattering time τ = mM/e = 171 fs and a width ħ/τ of about 4 meV, or 3% of E_F. This uses the time that limits the mobility. The lifetime of a single state can be shorter and the blurring correspondingly larger.

Exchange between electrons of equal spin is a larger effect. For an unscreened gas of zero thickness at zero temperature, it shifts the state at k = 0 by

−∫ d²k/(2π)² · e²/(2εk) = −e²k_F/(4πε) = −0.12 eV,

where the integral runs over the filled disc. The shift is as large as E_F itself. The match is particular to this density, because the shift grows as √n and E_F as n. Screening and the finite depth of the gas, about 2 nm on average, weaken it. Exchange does not alter k_F, which is fixed by counting. A shift common to all occupied states also leaves energies measured from the subband bottom unchanged, but the part that varies with k changes the occupied energy width. In the same unscreened model the shift at k_F is 2/π of that at k = 0, so the occupied width grows by 0.044 eV, about a third of E_F. Screening and correlation reduce this and are not evaluated here, so 0.12 eV should be read as the kinetic energy at the Fermi edge.

**Comparison with a real channel**

The parameters are roughly those of the channel in an AlGaN/GaN high-electron-mobility transistor, where sheet densities near 10¹³ cm⁻² and room-temperature mobilities between 1000 and 2000 cm²/Vs are typical. The electron charge of 1.6 μC/cm² is drawn there mainly by the polarization difference between the two layers, without doping of the channel. The buffer charges used above are chosen values, and real buffers differ. Such a channel need not satisfy the assumption of single-subband occupation: in the wells calculated here, electrons in higher subbands lower μ − E₁ by 3% to 13%. Those wells leave out penetration into the barrier, exchange and correlation, all of which can move the subband spacing. For a channel of this kind, "about 0.1 eV, or roughly four k_BT at 300 K" for the kinetic energy at the Fermi edge is as precise a statement as the model supports. Most of the values behind these estimates are in the numerical output below.

Values computed for the example and the checks

```
sheet density: 1.00e+13 cm^-2; mass: 0.2 m_e
temperature: 300 K; kT: 0.02585 eV
rough inputs: eps_r 9.5, gap 3.4 eV, mobility 1500 cm2/Vs
density of states: 8.355e+13 per eV per cm^2
Fermi wavevector: 0.7927 nm^-1
Fermi energy, formula: 0.1197 eV = 1.918e-20 J
Fermi energy, counted in box of side 1000 nm: 0.1197 eV
E_F/kT at 300 K: 4.630
mu at 300 K, formula: 0.11944 eV; state sum: 0.11944 eV
E_F - mu at 300 K: 0.253 meV
occupation of subband bottom at 300 K: 0.9902
at 500 K: mu 0.1169 eV; E_F/kT 2.778
Fermi temperature E_F/k: 1389 K
temperature where mu = 0: 2004 K
density where mu = 0 at 300 K: 1.497e+12 cm^-2
contrast 1e11 cm^-2: E_F 0.00120 eV, mu(300 K) -0.0788 eV
mean in-plane energy: sum 0.06872 eV, formula 0.06903 eV
Einstein ratio D/mobility: 0.1209 V; kT/e: 0.0259 V
sheet charge: 1.602 uC/cm2
interface field without depletion: 1.905 MV/cm
nonparabolic E_F: 0.1158 eV; lowering 3.94 meV
E_F if mass is 10% larger: 0.1088 eV
effective Bohr radius: 2.514 nm; r_s: 0.710
bare 2D exchange shift of subband bottom: -0.1201 eV
scattering time: 170.6 fs; hbar/tau: 3.86 meV
Schroedinger-Poisson at 300 K (Hartree, hard wall):
 depletion 5.0e+11 cm^-2: E2-E1 0.1258 eV, mu-E1 0.1071 eV = 4.14 kT
  shares: first 0.898, second 0.085, higher 0.017; mean depth 2.44 nm
 depletion 1.0e+12 cm^-2: E2-E1 0.1376 eV, mu-E1 0.1108 eV = 4.29 kT
  shares: first 0.929, second 0.066, higher 0.005; mean depth 2.20 nm
 depletion 2.0e+12 cm^-2: E2-E1 0.1654 eV, mu-E1 0.1158 eV = 4.48 kT
  shares: first 0.970, second 0.030, higher 0.001; mean depth 1.95 nm
```
